\paragraph{Beside the setting.}
HfO$_2$ thickness is read at $n=49$ sites on a wafer of diameter 300 mm. The sites form a centred $7\times7$ square grid of pitch 30 mm. Let $Z_i$ be the thickness at site $\mathbf x_i$, and let $\mathrm E$ average over realisations of the thickness field, one per wafer. The sample mean and sample variance are
\begin{equation}
\bar Z=\frac1n\sum_{i=1}^n Z_i,\qquad
S^2=\frac1{n-1}\sum_{i=1}^n (Z_i-\bar Z)^2 .
\end{equation}
The model field has a constant mean $\mu$, a common standard deviation $\sigma$, assumed to be 0.1 nm, and the assumed correlation $\rho_{ij}=e^{-|\mathbf x_i-\mathbf x_j|/\ell}$ with assumed length $\ell=60$ mm.

\paragraph{Wrong attempt: ``the divisor $n-1$ removes the bias''.}
Expanding the squares about $\mu$ gives
\begin{equation}
(n-1)\,\mathrm E[S^2]=n\sigma^2-n\,\mathrm{Var}(\bar Z).
\end{equation}
Now put
\begin{equation}
\mathrm{Var}(\bar Z)=\frac{\sigma^2}{n}\qquad\text{(wrong here)}.
\end{equation}
This yields $\mathrm E[S^2]=\sigma^2$, or 0.0100 nm$^2$, whatever the correlation.

\paragraph{The symptom.}
Let all sites be perfectly correlated, so that $Z_1=\dots=Z_n$ on each wafer. Then $S^2=0$ on each wafer, yet the attempt still predicts $\sigma^2>0$.

\paragraph{The faulty line.}
The variance of the mean contains the covariances of all pairs. With the mean pair correlation
\begin{equation}
\bar\rho=\frac{2}{n(n-1)}\sum_{i<j}\rho_{ij},
\end{equation}
the line must read
\begin{equation}
\mathrm{Var}(\bar Z)=\frac{\sigma^2}{n}\bigl[1+(n-1)\bar\rho\bigr].
\end{equation}
Inserting this in the expansion gives $\mathrm E[S^2]=\sigma^2(1-\bar\rho)$. For $\sigma^2>0$, the divisor $n-1$ therefore makes $S^2$ unbiased for $\sigma^2$ if and only if $\bar\rho=0$.

\paragraph{The mended derivation, without $\sigma^2$.}
Intrinsic stationarity requires less than the model above: for all $i,j$,
\begin{equation}
\mathrm E[Z_i-Z_j]=0,\qquad
\mathrm E[(Z_i-Z_j)^2]=2\gamma_{ij},
\end{equation}
where the semivariogram $\gamma_{ij}=\gamma(\mathbf x_i-\mathbf x_j)$ depends on the separation alone. To use it, remove $\bar Z$ from $S^2$:
\begin{equation}
\sum_{i<j}(Z_i-Z_j)^2
=n\sum_i Z_i^2-\Bigl(\sum_i Z_i\Bigr)^2
=n(n-1)S^2 .
\end{equation}
Taking expectations gives
\begin{equation}
\mathrm E[S^2]=\frac{2}{n(n-1)}\sum_{i<j}\gamma_{ij},
\end{equation}
the semivariogram averaged over the $n(n-1)/2$ distinct pairs. No independence or normality has been used.

\paragraph{Beside ``with finite variance''.}
The variance must also be the same at all sites. Then $\gamma_{ij}=\sigma^2(1-\rho_{ij})$, and the pair average becomes
\begin{equation}
\mathrm E[S^2]=\sigma^2(1-\bar\rho).
\end{equation}
Finiteness alone does not suffice. A Wiener process with $W(0)=0$ has $\gamma(t-s)=|t-s|/2$ and finite variance $t$ at each $t\ge0$, but no common $\sigma^2$. The average of $\gamma_{ij}$ still gives $\mathrm E[S^2]$.

\paragraph{Size of the error.}
Summing over all pairs of the grid gives $\bar\rho=0.216$ for the model. Hence $\mathrm E[S^2]$ is 0.00784 nm$^2$, and the wrong answer is too high by $\sigma^2\bar\rho$, which is 0.00216 nm$^2$. Relative to the correct expectation, the excess is
\begin{equation}
\frac{\sigma^2-\mathrm E[S^2]}{\mathrm E[S^2]}=\frac{\bar\rho}{1-\bar\rho},
\end{equation}
or 27.6 \%.